# Fermi-level pinning slopes of silica and hafnia from Mönch's relation

## Problem

A metal gate rests on an insulator. The electron barrier $\phi_n$ is the energy from the metal's Fermi level up to the insulator's conduction band edge. If the metal is replaced by one with a different work function $\Phi_M$, the barrier changes, usually by less than the change in $\Phi_M$. The pinning slope

$$S=\frac{d\phi_n}{d\Phi_M}$$

measures how much of the change survives. With $S=1$ the barrier follows the work function fully, and with $S=0$ it is pinned. Mönch's empirical relation connects the slope to the optical dielectric constant $\varepsilon_\infty$ of the insulator:

$$S=\frac{1}{1+0.1\,(\varepsilon_\infty-1)^2}. \tag{1}$$

The coefficient 0.1 and the square come from a fit to data. Take $\varepsilon_\infty=2.25$ for silica and $4$ for hafnia.

1. Find $S$ for both oxides.
2. Show that a layer of electron states in the insulator's gap leads to the form $S=1/(1+a)$, and find the barrier for a given metal.
3. Two gate metals have $\Phi_M=4.1$ and $5.1$ eV, roughly the band edges of silicon. Find their barriers on each oxide, and the range of work functions needed to move the barrier by 1 eV.
4. Find the density of gap states that the fit implies if they lie 2.0 Å from the metal.

The other data are rough typical values. The charge neutrality level is the filling level at which the gap states carry no net charge. Its depth below vacuum is $\Phi_{\rm CNL}$, and $\chi$ is the electron affinity.

| Oxide | Gap (eV) | $\chi$ (eV) | $\Phi_{\rm CNL}$ (eV) |
|---|---|---|---|
| SiO$_2$ | 9.0 | 0.9 | 5.4 |
| HfO$_2$ | 5.8 | 2.4 | 4.6 |

Both $\chi$ and $\Phi_{\rm CNL}$ are positive energies. The algebra uses atomic units, in which the electron charge has magnitude 1 and the vacuum Coulomb energy of two unit charges is $1/r$.

## First estimate by scaling

Equation (1) depends on one combination,

$$a=0.1(\varepsilon_\infty-1)^2=\left(\frac{\varepsilon_\infty-1}{\sqrt{10}}\right)^2 .$$

The crossover $a=1$ lies at $\varepsilon_\infty-1=\sqrt{10}\approx3.2$, where $S=1/2$. On either side the relation simplifies:

- For $a\ll1$, $S\approx1-a$: pinning is weak and grows as $(\varepsilon_\infty-1)^2$.
- For $a\gg1$, $S\approx1/a=10/(\varepsilon_\infty-1)^2$: pinning is strong.

Silica has $\varepsilon_\infty-1=1.25$, well below the crossover. Its $a$ is about $(1.25/3.16)^2\approx0.16$, so $S\approx0.84$. Hafnia has $\varepsilon_\infty-1=3$, close to the crossover, so $S\approx1/2$. Neither limiting formula serves for hafnia: the weak one would give $1-0.9=0.1$, and the strong one $1/0.9\approx1.1$, which exceeds the largest value that (1) allows.

A metal change of 1 eV should therefore move the barrier by about 0.8 eV on silica and 0.5 eV on hafnia.

## Exact solution

### The slopes

For silica,

$$a=0.1\times(1.25)^2=0.15625,\qquad S=\frac{1}{1.15625}=0.865 .$$

For hafnia,

$$a=0.1\times3^2=0.9,\qquad S=\frac{1}{1.9}=0.526 .$$

To two digits these are 0.86 and 0.53.

The constant in (1) is the optical one, which contains the response of the electrons but not that of the ions, because the fit was made against that quantity. Rough static constants of 3.9 for silica and 22 for hafnia, put in its place, would give 0.543 and 0.022. The second number would wrongly describe hafnia as almost completely pinned.

### Why the form is $1/(1+a)$

Let the gap states form a sheet at depth $\delta$ inside the insulator, with a constant number $N$ per area and energy. The metal's Fermi level fixes their filling. Suppose that the sheet holds $n$ excess electrons per area. The metal surface then carries the opposite charge, and no field is applied from outside.

By Gauss's law the field between the two charge layers has magnitude $4\pi n/\varepsilon_i$, where $\varepsilon_i$ is the dielectric constant of this thin layer. The sheet is negative for $n>0$, so an electron's energy rises from the metal to the sheet by

$$D=\frac{4\pi n\delta}{\varepsilon_i}. \tag{2}$$

Beyond the sheet the field vanishes, and all insulator levels there are raised by $D$.

Measure energies from the vacuum level at the metal side. The Fermi level is at $-\Phi_M$, and the neutrality level is at $-\Phi_{\rm CNL}+D$. States between these two energies make up the excess charge:

$$n=N\left[-\Phi_M-(-\Phi_{\rm CNL}+D)\right]=N(\Phi_{\rm CNL}-\Phi_M-D). \tag{3}$$

The shift $D$ appears with a minus sign: electrons in the sheet raise its levels and so oppose further filling. Insert (3) into (2) and define

$$a=\frac{4\pi N\delta}{\varepsilon_i}. \tag{4}$$

This gives $D=a(\Phi_{\rm CNL}-\Phi_M-D)$. Collecting the terms in $D$ gives $(1+a)D=a(\Phi_{\rm CNL}-\Phi_M)$, and hence

$$D=\frac{a}{1+a}(\Phi_{\rm CNL}-\Phi_M)=(1-S)(\Phi_{\rm CNL}-\Phi_M),\qquad S=\frac1{1+a}. \tag{5}$$

The conduction band edge is at $-\chi+D$. Subtracting the Fermi energy $-\Phi_M$ gives the barrier,

$$\phi_n=\Phi_M-\chi+D .$$

With (5), the terms in $\Phi_M$ combine to $\Phi_M-(1-S)\Phi_M=S\Phi_M$, so that

$$\phi_n=S\,(\Phi_M-\Phi_{\rm CNL})+\Phi_{\rm CNL}-\chi. \tag{6}$$

Its derivative with respect to $\Phi_M$ is $S$, as required. Without gap states $a=0$, and the barrier is $\Phi_M-\chi$. For $a\to\infty$ it is $\Phi_{\rm CNL}-\chi$ for every metal.

This argument explains the form of (1), but not why $a$ should equal $0.1(\varepsilon_\infty-1)^2$. That remains an empirical statement.

The filling in (3) is sharp at the Fermi level. At finite temperature, electrons thermally raised above that level leave equally many empty states below it, because $N$ is constant. The net charge is unchanged as long as the band edges are many thermal energies away. A numerical solution of the charge balance at 300 K, with Fermi–Dirac filling and the densities found below, gives slopes of 0.8649 and 0.5263, and the same values at 400 K. This tests the algebra and the units, not the empirical coefficient.

### The barriers

For the metal with $\Phi_M=4.1$ eV on silica, (5) and (6) give

$$D=(1-0.865)(5.4-4.1)=0.176\ {\rm eV},$$

$$\phi_n=4.1-0.9+0.176=3.38\ {\rm eV}.$$

On hafnia the same metal gives

$$D=(1-0.526)(4.6-4.1)=0.237\ {\rm eV},$$

$$\phi_n=4.1-2.4+0.237=1.94\ {\rm eV}.$$

For the metal with $\Phi_M=5.1$ eV the barriers are 4.24 eV on silica and 2.46 eV on hafnia. On hafnia this metal's Fermi level lies below the neutrality level before charge flows. The sheet then loses electrons, $D$ is negative, and the barrier falls below its unpinned value of $5.1-2.4=2.7$ eV. Pinning thus pulls both hafnia barriers towards $\Phi_{\rm CNL}-\chi=2.2$ eV, one from each side.

The metals differ by 1 eV, and the barriers differ by 0.865 eV on silica and 0.526 eV on hafnia. The effective work function $\phi_n+\chi$, which is the quantity that matters for a transistor's threshold voltage, has the same spans, since $\chi$ is fixed for each oxide. To move it by 1 eV, the metals must differ by

$$\frac1S=1.16\ {\rm eV\ on\ silica},\qquad \frac1S=1.90\ {\rm eV\ on\ hafnia}.$$

### The implied density of states

Solve (4) for $N$:

$$N=\frac{\varepsilon_i\,a}{4\pi\delta}.$$

In eV and Å the Coulomb constant, equal to 1 in atomic units, is 14.4 eV Å and multiplies the denominator. The fit fixes only $N\delta/\varepsilon_i$, so a choice is needed for $\varepsilon_i$ as well as for $\delta$. With $\varepsilon_i=\varepsilon_\infty$ and $\delta=2.0$ Å,

$$N_{\rm SiO_2}=\frac{2.25\times0.15625}{4\pi\times14.4\times2.0}=9.7\times10^{-4}\ {\rm eV^{-1}\,Å^{-2}},$$

$$N_{\rm HfO_2}=\frac{4\times0.9}{4\pi\times14.4\times2.0}=9.9\times10^{-3}\ {\rm eV^{-1}\,Å^{-2}}.$$

Since $1\ {\rm Å^{-2}}=10^{16}\ {\rm cm^{-2}}$, these are about $1\times10^{13}$ and $1\times10^{14}\ {\rm eV^{-1}\,cm^{-2}}$. With the same depth for both oxides, the tenfold ratio comes from the product $\varepsilon_\infty a$. It depends on the choice of $\varepsilon_i$: the static constants 3.9 and 22 would give $1.7\times10^{13}$ and $5.5\times10^{14}\ {\rm eV^{-1}\,cm^{-2}}$, a ratio of about 32. It also depends on taking one depth for both oxides. A two-band estimate of the decay length at these barriers gives about 1 Å for silica (effective mass 0.4 to 0.5) and about 2 to 2.5 Å for hafnia (0.1 to 0.2). With 1 Å for silica its density doubles and the ratio falls to about 5. The densities are therefore rough estimates, while the slopes depend on neither choice.

## Comparison of estimate and solution

For silica the estimate $1-a$ falls short of $1/(1+a)$. Its relative error follows from

$$\frac{1-a}{1/(1+a)}=(1-a)(1+a)=1-a^2 .$$

The estimate is too low by the fraction $a^2=0.024$, or 2.4% of $S$. For hafnia the estimate $1/2$ stands to the solution as $0.5\times1.9=0.95$, so it is 5% too low. The sign is clear beforehand: hafnia lies slightly below the crossover, where $S$ is slightly above one half.

Both errors are smaller than the effect of a 10% uncertainty in $\varepsilon_\infty$. Differentiating $S=(1+a)^{-1}$ by the chain rule gives

$$\frac{dS}{d\varepsilon_\infty}=-S^2\frac{da}{d\varepsilon_\infty}=-0.2(\varepsilon_\infty-1)S^2,$$

which is $-0.19$ for silica and $-0.17$ for hafnia. If $\varepsilon_\infty$ is 10% lower or higher, (1) gives 0.90 or 0.82 for silica, and 0.60 or 0.46 for hafnia. The second digit of $S$ is therefore meaningful as the value of the formula, but not as a prediction for a particular film.

## Where the sheet picture fails

Gap states induced by a metal decay into the insulator instead of forming a sheet. Let their density per volume and energy be $(N/\delta)e^{-z/\delta}$, so that the total is still $N$ and the mean depth still $\delta$. Let $u(z)$ be the Fermi level minus the local neutrality level. The local electron density is $(N/\delta)e^{-z/\delta}u$, and Poisson's equation becomes

$$u''=\frac{4\pi}{\varepsilon_i}\frac{N}{\delta}e^{-z/\delta}u=\frac{a}{\delta^2}e^{-z/\delta}u .$$

At the metal surface $u(0)=\Phi_{\rm CNL}-\Phi_M$, and deep inside $u'=0$. The variable $t=2\sqrt a\,e^{-z/2\delta}$ has $dt/dz=-t/2\delta$. Hence $u''=(t^2u_{tt}+tu_t)/4\delta^2$, while the right side is $t^2u/4\delta^2$. The equation is now

$$t^2u_{tt}+t\,u_t-t^2u=0,$$

the modified Bessel equation of order zero. Its solution $K_0(t)$ behaves as $-\ln t$ at small $t$, hence linearly in $z$ deep inside, and is excluded by $u'=0$. What remains is $u=A\,I_0(t)$. Since $I_0(0)=1$, the offset deep inside is

$$u(\infty)=A=\frac{\Phi_{\rm CNL}-\Phi_M}{I_0(2\sqrt a)} .$$

The barrier beyond the charged region is $\Phi_{\rm CNL}-\chi-u(\infty)$, so its slope is

$$S=\frac1{I_0(2\sqrt a)}=\frac{1}{1+a+a^2/4+\dots}. \tag{7}$$

The sheet result is the limit of small $a$. With $N$, $\delta$ and $\varepsilon_i$ held fixed, (7) gives 0.860 instead of 0.865 for silica, but 0.471 instead of 0.526 for hafnia. This does not correct Mönch's slopes, which come from data. If $S$ is held at its empirical value instead, the inferred $N$ falls by 4% for silica and by 17% for hafnia.

## The real gate stack

The optical constants, gaps and affinities used here are in the usual range for these oxides. The neutrality levels are less certain. By (6) an error in $\Phi_{\rm CNL}$ enters the barrier with weight $1-S$, so an error of 0.3 eV moves it by 0.04 eV on silica and by 0.14 eV on hafnia.

An applied field also lowers the barrier through the image force. For an electron at distance $x$ from the metal, pulled into the oxide by a field $F$, the lowering is $1/(4\varepsilon_\infty x)+Fx$. It is smallest, and the barrier highest, where $1/(4\varepsilon_\infty x^2)=F$. Both terms then equal $\tfrac12\sqrt{F/\varepsilon_\infty}$, and the top is lowered by $\sqrt{F/\varepsilon_\infty}$. At 1 MV/cm in the oxide this is 0.25 eV for silica and 0.19 eV for hafnia. The field also changes the charge in the gap states. In the sheet model, with the same dielectric constant in the layer and in the oxide beyond it, this reduces the lowering by $(1-S)F\delta$, which is 0.003 eV for silica and 0.009 eV for hafnia. If the oxide instead has its static constant while the layer keeps $\varepsilon_\infty$, the field in the layer is larger, and the lowering grows by about 0.01 eV for silica and 0.04 eV for hafnia. In the sheet model the lowering at a given field is equal for both metals, so it changes the barriers but not the slope. For gap states that decay into the insulator this holds only approximately, because the top of the barrier lies in the tail of their charge. At 1 MV/cm, with $\varepsilon_\infty$ throughout and $N$ chosen to give the same zero-field slope, the slope of the barrier top stays at 0.865 for silica and rises from 0.526 to 0.530 for hafnia.

The assumption most exposed in a device is that gap states are the only interface charge. Defects such as oxygen vacancies, fixed charge and reactions with the metal add shifts of their own. A shift common to both metals leaves $S$ unchanged. One that acts on a single metal does not: if processing lowered the effective work function of the 5.1 eV metal on hafnia by 0.3 eV, the span would shrink from 0.53 to 0.23 eV. Relation (1) therefore applies at best to a clean contact, and even there it is a trend fitted across many insulators, from which a single oxide can deviate. Beyond that, a slope measured on a processed stack can differ from it by more than the uncertainty in $\varepsilon_\infty$ suggests. The numerical output lists the values for both oxides.

## Calculated quantities

```
metal work functions: 4.1, 5.1 eV
gap-state depth: 2.0 angstrom
oxide field for image force: 1.0 MV/cm
assumed error of neutrality level: 0.3 eV
SiO2: eps_inf 2.25, a = 0.15625, S = 0.8649
  gap 9.0, chi 0.9, CNL depth 5.4 eV
  slope from charge balance, 300 K: 0.8649
  slope change 300 to 400 K: 0.0e+00
  barrier, low work function: 3.376 eV
  barrier, high work function: 4.241 eV
  unpinned barrier, low metal: 3.200 eV
  band shift D, low metal: 0.176 eV
  field in dipole layer: 8.8 MV/cm
  effective span: 0.865 eV
  metal span for 1 eV effective: 1.156 eV
  implied N: 9.714e-04 per eV angstrom^2
  implied N: 9.71e+12 per eV cm^2
  dS/d(eps_inf): -0.1870
  S at eps_inf -10%, +10%: 0.905, 0.821
  barrier change from CNL error: 0.041 eV
  image-force lowering: 0.253 eV
  spread charge, same N: S = 0.8602
  mesh-halving shift of that S: 4.9e-07
  spread charge, same S: N ratio = 0.963
  wrong use of static eps 3.9: S = 0.543
HfO2: eps_inf 4.00, a = 0.90000, S = 0.5263
  gap 5.8, chi 2.4, CNL depth 4.6 eV
  slope from charge balance, 300 K: 0.5263
  slope change 300 to 400 K: 1.2e-14
  barrier, low work function: 1.937 eV
  barrier, high work function: 2.463 eV
  unpinned barrier, low metal: 1.700 eV
  band shift D, low metal: 0.237 eV
  field in dipole layer: 11.8 MV/cm
  effective span: 0.526 eV
  metal span for 1 eV effective: 1.900 eV
  implied N: 9.947e-03 per eV angstrom^2
  implied N: 9.95e+13 per eV cm^2
  dS/d(eps_inf): -0.1662
  S at eps_inf -10%, +10%: 0.597, 0.464
  barrier change from CNL error: 0.142 eV
  image-force lowering: 0.190 eV
  spread charge, same N: S = 0.4708
  mesh-halving shift of that S: 1.7e-06
  spread charge, same S: N ratio = 0.831
  wrong use of static eps 22.0: S = 0.022
```
